# Effective substrate polarizability and $C_6$ from $C_3$ coefficients of two probes: a program that tests the result

```python
# vdW-surf parameters from two probe atoms (Hartree atomic units).
# C3 = (1/4pi) int alpha_a(i xi) g(i xi) dxi, g=(eps-1)/(eps+1); pairwise C3 = pi n C6as/6.
# One-pole probes: alpha_a/(1+xi^2/eta_a^2), u=1/eta, eta=4 C6aa/(3 alpha^2).
# Result: alpha_s = (1/2)(aa^2/Caa - ab^2/Cbb)/(aa/Cas - ab/Cbs),
#         1/Css = (aa/alpha_s)(2/Cas - aa/(alpha_s Caa)),  t_s = 1/eta_s.
# If g/(2 pi n) = sum A_k w_k^2/(w_k^2+xi^2), t_k=1/w_k, wt_k=A_k/((ua+t_k)(ub+t_k)):
#  t_s=<t>_wt, g(0)/(2 pi n)-alpha_s = W Var(t), third-probe error of known form and sign.
import numpy as np, sympy as sp
from scipy import integrate, optimize, linalg, constants as sc
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = sc.physical_constants['Hartree energy in eV'][0]
ANG = sc.physical_constants['Bohr radius'][0]*1e10
xg, wg = np.polynomial.legendre.leggauss(300)
XI = 0.4*(1+xg)/(1-xg); WX = wg*0.8/(1-xg)**2      # imaginary-frequency grid
def close(a, b, tol): return abs(a-b) <= tol*abs(b)

# image solution and reflected dipole tensor, symbolic
x, y, z, xp, yp, zp, e, gs = sp.symbols('x y z xp yp zp e gs', positive=True)
R1 = sp.sqrt((x-xp)**2+(y-yp)**2+(z-zp)**2); R2 = sp.sqrt((x-xp)**2+(y-yp)**2+(z+zp)**2)
ge = (e-1)/(e+1); out = 1/R1-ge/R2; ins = (1-ge)/R1
assert sp.simplify((out-ins).subs(z, 0)) == 0
assert sp.simplify((sp.diff(out, z)-e*sp.diff(ins, z)).subs(z, 0)) == 0
T = [sp.simplify((-sp.diff(-gs/R2, a, b)).subs({xp: x, yp: y, zp: z})*z**3/gs)
     for a, b in ((x, xp), (y, yp), (z, zp))]
assert T == [sp.Rational(1, 8), sp.Rational(1, 8), sp.Rational(1, 4)]
# London form equals the combination rule, symbolic; London form by quadrature
a1, a2, h1, h2 = sp.symbols('a1 a2 h1 h2', positive=True)
c1, c2 = 3*a1**2*h1/4, 3*a2**2*h2/4
assert sp.simplify(2*c1*c2/(a2/a1*c1+a1/a2*c2)-3*a1*a2*h1*h2/(2*(h1+h2))) == 0
assert close(3/pi*np.sum(WX/(1+XI**2/.04)/(1+XI**2/.81)), 1.5*.2*.9/1.1, 1e-10)

# half-space integral and explicit simple-cubic lattice sum (spacing 1)
hs = integrate.dblquad(lambda r, h: 2*pi*r/(r*r+h*h)**3, 1, np.inf, 0, np.inf)[0]
assert close(hs, pi/6, 1e-6)
ii = np.arange(-200, 201.0); r2 = ii[:, None]**2+ii[None, :]**2
Z = 6.0; lat = 0.0
for k in range(200):
    s = r2+(Z+0.5+k)**2
    lat += np.sum(1/(s*s*s))
ratio = lat*6*Z**3/pi
assert abs(ratio-(1-1/(2*Z*Z))) < 6e-4   # next order 0.44/Z^4 and truncation 1e-4
print(f"half-space integral*Z^3 = {hs:.6f}, pi/6 = {pi/6:.6f}")
print(f"lattice/continuum at Z=6d: {ratio:.5f}; 1-d^2/2Z^2 = {1-1/(2*Z*Z):.5f}")

# probe atoms: spectra (omega, f)
def etb(s0, ns, p0, npp, b):
    return [[0, [s0*b**k, 1.0]] for k in range(ns)]+[[1, [p0*b**k, 1.0]] for k in range(npp)]
def hydrogen():
    m = gto.M(atom='H 0 0 0', spin=1, basis={'H': etb(.01, 22, .005, 16, 2.0)}, verbose=0)
    en, c = linalg.eigh(m.intor('int1e_kin')+m.intor('int1e_nuc'), m.intor('int1e_ovlp'))
    d = c[:, 0] @ m.intor('int1e_r')[2] @ c[:, 1:]
    om = en[1:]-en[0]
    return om, 2*om*d**2
def tdhf(sym, field):
    m = gto.M(atom=sym+' 0 0 0', basis={sym: etb(.02, 16, .015, 10, 2.3)}, verbose=0)
    mf = scf.RHF(m); mf.conv_tol = 1e-11; mf.max_cycle = 200; e0 = mf.kernel()
    no = m.nelectron//2; o, v = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]; nv = v.shape[1]
    eri = m.intor('int2e'); zi = m.intor('int1e_r')[2]
    ovov = np.einsum('pqrs,pi,qa,rj,sb->iajb', eri, o, v, o, v, optimize=True)
    oovv = np.einsum('pqrs,pi,qj,ra,sb->iajb', eri, o, o, v, v, optimize=True)
    N = no*nv; de = (mf.mo_energy[None, no:]-mf.mo_energy[:no, None]).ravel()
    A = np.diag(de)+(2*ovov-oovv).reshape(N, N)
    B = (2*ovov-ovov.transpose(0, 3, 2, 1)).reshape(N, N)
    sv, su = linalg.eigh(A-B); sh = (su*np.sqrt(sv)) @ su.T
    w2, vec = linalg.eigh(sh @ (A+B) @ sh)
    f = 4*((o.T @ zi @ v).ravel() @ sh @ vec)**2
    hc = mf.get_hcore()+field*zi
    m2 = scf.RHF(m); m2.conv_tol = 1e-11; m2.max_cycle = 200; m2.get_hcore = lambda *a: hc
    e1 = m2.kernel(dm0=mf.make_rdm1())
    assert close(-2*(e1-e0)/field**2, np.sum(f/w2), 1e-3)   # finite field vs response
    return np.sqrt(w2), f
spec = {'He': tdhf('He', 4e-3), 'H': hydrogen(), 'Be': tdhf('Be', 1e-3)}
P = {}
for nm, (om, f) in spec.items():
    full = (f[:, None]/(om[:, None]**2+XI[None, :]**2)).sum(0)
    al = np.sum(f/om**2); C = 3/pi*np.sum(WX*full**2)
    q = f/om
    assert close(C, 1.5*np.sum(q[:, None]*q[None, :]/(om[:, None]+om[None, :])), 1e-7)
    P[nm] = dict(a=al, C=C, eta=4*C/(3*al*al), full=full)
    print(f"{nm}: alpha={al:.4f} bohr^3, C6={C:.4f} Ha bohr^6, eta={P[nm]['eta']:.5f} Ha, u={1/P[nm]['eta']:.5f} 1/Ha")
assert abs(P['H']['a']-4.5) < 2e-3

def model(a, eta): return dict(a=a, eta=eta, C=0.75*a*a*eta)
def C3(p, g, full=False):
    al = p['full'] if full else p['a']/(1+XI**2/p['eta']**2)
    return np.sum(WX*al*g)/(4*pi)
def invert(pa, pb, c3a, c3b, n):
    Ca, Cb = 6*c3a/(pi*n), 6*c3b/(pi*n)
    als = 0.5*(pa['a']**2/pa['C']-pb['a']**2/pb['C'])/(pa['a']/Ca-pb['a']/Cb)
    Css = 1/((pa['a']/als)*(2/Ca-pa['a']/(als*pa['C'])))
    return als, Css, 4*Css/(3*als*als)
def comb(p, als, Css): return 2*p['C']*Css/(als/p['a']*p['C']+p['a']/als*Css)
def gof(eps): return 1-2/(eps+1)
pairs = [('He', 'Be', 'H'), ('He', 'H', 'Be'), ('H', 'Be', 'He')]
n = 0.01

# one-pole substrates: probe independence
wp, w1, W1 = 0.35, 0.50, 0.80
a0, e0 = 12.0, 0.30; c = 2*pi*n*a0/3
xx = 4*pi*n/3*a0/(1+XI**2/e0**2)
gD, gCM = gof(1+wp**2/XI**2), gof((1+2*xx)/(1-xx))
for a, b, _ in pairs:
    rD = invert(P[a], P[b], C3(P[a], gD), C3(P[b], gD), n)
    assert close(rD[0], 1/(2*pi*n), 1e-8) and close(rD[2], wp/np.sqrt(2), 1e-8)
    rC = invert(P[a], P[b], C3(P[a], gCM), C3(P[b], gCM), n)
    assert close(rC[0], a0/(1+c), 1e-8) and close(rC[2], e0*np.sqrt(1+c), 1e-8)
    assert close(rC[1]/(0.75*a0*a0*e0), (1+c)**-1.5, 1e-8)
print(f"n={n} bohr^-3; 1/(2 pi n)={1/(2*pi*n):.4f} bohr^3")
print(f"Drude wp={wp} Ha: alpha_s={rD[0]:.4f} bohr^3, eta_s={rD[2]:.5f} Ha, C6ss={rD[1]:.3f} Ha bohr^6")
print(f"Clausius-Mossotti alpha0={a0} bohr^3, eta0={e0} Ha, c={c:.5f}, C6free={.75*a0*a0*e0:.3f} Ha bohr^6")
print(f"  alpha_s={rC[0]:.4f} bohr^3, eta_s={rC[2]:.5f} Ha, C6ss={rC[1]:.3f} Ha bohr^6")
print(f"  C6ss/C6free={rC[1]/(.75*a0*a0*e0):.5f}, R_s/R_free={(rC[0]/a0)**(1/3):.5f}")

# two-pole substrate: Drude plus interband oscillator
g = gof(1+wp**2/XI**2+W1**2/(w1**2+XI**2))
D = np.poly1d([2, 2*w1**2+wp**2+W1**2, wp**2*w1**2]); Nn = np.poly1d([wp**2+W1**2, wp**2*w1**2])
sr = np.sort(D.roots.real)[::-1]; wk = np.sqrt(-sr); gk = Nn(sr)/D.deriv()(sr)/wk**2
assert np.max(abs((gk[:, None]*wk[:, None]**2/(wk[:, None]**2+XI**2)).sum(0)-g)) < 1e-12
Ak, tk = gk/(2*pi*n), 1/wk; ast = 1/(2*pi*n)
print(f"substrate: wp={wp}, w1={w1}, Omega1={W1} Ha")
for k in range(2):
    print(f"pole {k+1}: w={wk[k]:.5f} Ha, g_k={gk[k]:.5f}, A={Ak[k]:.4f} bohr^3, t={tk[k]:.5f} 1/Ha")
c3 = {nm: C3(p, g) for nm, p in P.items()}; c3f = {nm: C3(p, g, True) for nm, p in P.items()}
for nm, p in P.items():
    cas = 6*c3[nm]/(pi*n)
    print(f"{nm}: C3={c3[nm]:.6f} Ha bohr^3 ({c3[nm]*EV*ANG**3:.5f} eV A^3), C6as={cas:.4f} Ha bohr^6, y={1.5*p['a']/cas:.6f} 1/(Ha bohr^3)")
    print(f"{nm}: full-spectrum C3={c3f[nm]:.6f} Ha bohr^3, change {100*(c3f[nm]/c3[nm]-1):+.3f} %")
# zero-point energy of coupled atom and surface modes against C3
p = P['H']; zz = 30.0; E = 0.0
for t in T:
    K = np.diag([p['eta']**2, *wk**2])
    K[0, 1:] = K[1:, 0] = -np.sqrt(p['a']*p['eta']**2*float(t)/zz**3*gk*wk**2)
    E += 0.5*(np.sum(np.sqrt(linalg.eigvalsh(K)))-p['eta']-wk.sum())
assert close(-E*zz**3, c3['H'], 1e-4)    # higher order is about alpha*T/2
print(f"H mode sum at z={zz} bohr: -E z^3={-E*zz**3:.6f} Ha bohr^3")

for a, b, t3 in pairs:
    pa, pb, pc = P[a], P[b], P[t3]
    als, Css, es = invert(pa, pb, c3[a], c3[b], n)
    fun = lambda v: [np.log(pi*n/6*comb(q_, *np.exp(v))/cc) for q_, cc in ((pa, c3[a]), (pb, c3[b]))]
    sol = np.exp(optimize.fsolve(fun, np.log([10.0, 50.0]), xtol=1e-12))
    assert close(sol[0], als, 1e-7) and close(sol[1], Css, 1e-7)
    ua, ub, uc = 1/pa['eta'], 1/pb['eta'], 1/pc['eta']
    wt = Ak/((ua+tk)*(ub+tk)); W = wt.sum(); tm = wt @ tk/W; var = wt @ (tk-tm)**2/W
    assert close(1/es, tm, 1e-8) and close(ast-als, W*var, 1e-7)
    pred = pi*n/6*comb(pc, als, Css)
    dF = (uc-ua)*(uc-ub)*np.sum(wt*(tk-tm)**2/(uc+tk))/(uc+tm)**2
    assert close(c3[t3]-pred, pi*n/4*pc['a']*dF, 1e-6)
    assert (pred > c3[t3]) == (min(ua, ub) < uc < max(ua, ub))
    ka, kb = (ua+tm)/(ua-ub), (ub+tm)/(ub-ua); h = 1e-5
    fa = np.log(invert(pa, pb, c3[a]*(1+h), c3[b], n)[0]/invert(pa, pb, c3[a]*(1-h), c3[b], n)[0])/(2*h)
    fb = np.log(invert(pa, pb, c3[a], c3[b]*(1+h), n)[0]/invert(pa, pb, c3[a], c3[b]*(1-h), n)[0])/(2*h)
    assert close(fa, ka, 1e-6) and close(fb, kb, 1e-6)
    rf = invert(pa, pb, c3f[a], c3f[b], n)
    print(f"pair {a}/{b}: alpha_s={als:.4f} bohr^3, eta_s={es:.5f} Ha, t_s={tm:.5f} 1/Ha, C6ss={Css:.3f} Ha bohr^6")
    print(f"  w=({wt[0]:.5f},{wt[1]:.5f}) Ha^2 bohr^3, Var={var:.4f} Ha^-2, W*Var={W*var:.4f} bohr^3")
    print(f"  kappa_{a}={ka:.4f}, kappa_{b}={kb:.4f}; C3({t3}) predicted={pred:.6f} Ha bohr^3, error {100*(pred/c3[t3]-1):+.3f} %")
    print(f"  full-spectrum C3: alpha_s={rf[0]:.4f} bohr^3, eta_s={rf[2]:.5f} Ha, C6ss={rf[1]:.3f} Ha bohr^6")
    if (a, b) == ('He', 'Be'):
        print(f"  main: alpha_s={als*ANG**3:.4f} A^3, eta_s={es*EV:.3f} eV, C6ss={Css*EV*ANG**6:.3f} eV A^6")
print(f"Casimir-Polder C6ss of g/(2 pi n) = {3/pi*np.sum(WX*(g*ast)**2):.3f} Ha bohr^6")
s1, s2 = model(1.0, 0.01), model(1.0, 0.02)
soft = invert(s1, s2, C3(s1, g), C3(s2, g), n)[0]
assert 0 < 1-soft/ast < 2e-3
print(f"soft probes eta=0.01,0.02 Ha: alpha_s={soft:.4f} bohr^3")

# continuous spectrum: damped Drude
ws, gam = 0.25, 0.05
gd = gof(1+2*ws**2/(XI*(XI+gam)))
als, Css, es = invert(P['He'], P['Be'], C3(P['He'], gd), C3(P['Be'], gd), n)
ua, ub = 1/P['He']['eta'], 1/P['Be']['eta']
def mom(k):
    f = lambda w: ws**2*gam/((ws**2-w*w)**2+(gam*w)**2)/(pi**2*n)*w**(2-k)/((ua*w+1)*(ub*w+1))
    return sum(integrate.quad(f, lo, hi, epsabs=1e-12, epsrel=1e-11, limit=400)[0]
               for lo, hi in ((0, ws), (ws, 4*ws), (4*ws, np.inf)))
m0, m1, m2_ = mom(0), mom(1), mom(2)
assert close(1/es, m1/m0, 1e-7) and close(ast-als, m2_-m1*m1/m0, 1e-6)
print(f"damped Drude ws={ws}, gamma={gam} Ha (He/Be): alpha_s={als:.4f} bohr^3, eta_s={es:.5f} Ha")

# random multi-oscillator substrates: bounds and signs, directly from eps
rng = np.random.default_rng(1)
for _ in range(40):
    w0 = rng.uniform(0.05, 1.5, 3); st = rng.uniform(0.2, 1.2, 3)
    gr = gof(1+(st[:, None]**2/(w0[:, None]**2+XI**2)).sum(0)); g0 = gof(1+np.sum(st**2/w0**2))
    pr = [model(rng.uniform(1, 50), t*rng.uniform(0.9, 1.1)) for t in (0.1, 0.25, 0.5, 1.2)]
    cr = [C3(q_, gr) for q_ in pr]
    als, Css, es = invert(pr[0], pr[2], cr[0], cr[2], n)
    assert 0 < als <= g0*ast*(1+1e-10) and es > 0
    assert pi*n/6*comb(pr[1], als, Css) >= cr[1]*(1-1e-10)
    assert pi*n/6*comb(pr[3], als, Css) <= cr[3]*(1+1e-10)
print("PASS")
```

Output:

```
half-space integral*Z^3 = 0.523599, pi/6 = 0.523599
lattice/continuum at Z=6d: 0.98637; 1-d^2/2Z^2 = 0.98611
He: alpha=1.3222 bohr^3, C6=1.3756 Ha bohr^6, eta=1.04911 Ha, u=0.95319 1/Ha
H: alpha=4.5000 bohr^3, C6=6.4990 Ha bohr^6, eta=0.42792 Ha, u=2.33689 1/Ha
Be: alpha=45.6169 bohr^3, C6=282.4990 Ha bohr^6, eta=0.18101 Ha, u=5.52454 1/Ha
n=0.01 bohr^-3; 1/(2 pi n)=15.9155 bohr^3
Drude wp=0.35 Ha: alpha_s=15.9155 bohr^3, eta_s=0.24749 Ha, C6ss=47.017 Ha bohr^6
Clausius-Mossotti alpha0=12.0 bohr^3, eta0=0.3 Ha, c=0.25133, C6free=32.400 Ha bohr^6
  alpha_s=9.5898 bohr^3, eta_s=0.33559 Ha, C6ss=23.147 Ha bohr^6
  C6ss/C6free=0.71440, R_s/R_free=0.92799
substrate: wp=0.35, w1=0.5, Omega1=0.8 Ha
pole 1: w=0.15896 Ha, g_k=0.38699, A=6.1592 bohr^3, t=6.29081 1/Ha
pole 2: w=0.77845 Ha, g_k=0.61301, A=9.7563 bohr^3, t=1.28461 1/Ha
He: C3=0.054105 Ha bohr^3 (0.21817 eV A^3), C6as=10.3333 Ha bohr^6, y=0.191937 1/(Ha bohr^3)
He: full-spectrum C3=0.053916 Ha bohr^3, change -0.349 %
H: C3=0.120445 Ha bohr^3 (0.48567 eV A^3), C6as=23.0032 Ha bohr^6, y=0.293437 1/(Ha bohr^3)
H: full-spectrum C3=0.120847 Ha bohr^3, change +0.334 %
Be: C3=0.700108 Ha bohr^3 (2.82305 eV A^3), C6as=133.7108 Ha bohr^6, y=0.511741 1/(Ha bohr^3)
Be: full-spectrum C3=0.706160 Ha bohr^3, change +0.864 %
H mode sum at z=30.0 bohr: -E z^3=0.120446 Ha bohr^3
pair He/Be: alpha_s=14.2942 bohr^3, eta_s=0.55853 Ha, t_s=1.79040 1/Ha, C6ss=85.592 Ha bohr^6
  w=(0.07196,0.64029) Ha^2 bohr^3, Var=2.2763 Ha^-2, W*Var=1.6213 bohr^3
  kappa_He=-0.6002, kappa_Be=1.6002; C3(H) predicted=0.122405 Ha bohr^3, error +1.627 %
  full-spectrum C3: alpha_s=14.5239 bohr^3, eta_s=0.54222 Ha, C6ss=85.784 Ha bohr^6
  main: alpha_s=2.1182 A^3, eta_s=15.198 eV, C6ss=51.143 eV A^6
pair He/H: alpha_s=13.6326 bohr^3, eta_s=0.60118 Ha, t_s=1.66341 1/Ha, C6ss=83.795 Ha bohr^6
  w=(0.09855,1.20387) Ha^2 bohr^3, Var=1.7529 Ha^-2, W*Var=2.2829 bohr^3
  kappa_He=-1.8910, kappa_H=2.8910; C3(Be) predicted=0.679498 Ha bohr^3, error -2.944 %
  full-spectrum C3: alpha_s=13.8578 bohr^3, eta_s=0.58277 Ha, C6ss=83.935 Ha bohr^6
pair H/Be: alpha_s=14.6019 bohr^3, eta_s=0.51339 Ha, t_s=1.94784 1/Ha, C6ss=82.097 Ha bohr^6
  w=(0.06042,0.39564) Ha^2 bohr^3, Var=2.8804 Ha^-2, W*Var=1.3136 bohr^3
  kappa_H=-1.3442, kappa_Be=2.3442; C3(He) predicted=0.052270 Ha bohr^3, error -3.391 %
  full-spectrum C3: alpha_s=14.8334 bohr^3, eta_s=0.49968 Ha, C6ss=82.459 Ha bohr^6
Casimir-Polder C6ss of g/(2 pi n) = 83.893 Ha bohr^6
soft probes eta=0.01,0.02 Ha: alpha_s=15.8988 bohr^3
damped Drude ws=0.25, gamma=0.05 Ha (He/Be): alpha_s=15.1811 bohr^3, eta_s=0.24423 Ha
PASS
```
